# Why the Local Spin-Valve Signal Is Twice the Nonlocal Signal: a program that tests the result

```python
"""
Result under test: for two narrow collinear ferromagnetic contacts F1, F2 on
one diffusive channel whose two arms stay attached,
    R_local(AP) - R_local(P) = 2 * [R_nonlocal(P) - R_nonlocal(AP)].
P, AP: parallel and antiparallel magnetizations.
Nonlocal: current F1 -> left arm, voltage F2 minus right arm.
Local: current F1 -> F2, voltage F1 minus F2.
Spin accumulation s = (phi_up - phi_down)/2, in volts.
One side: a spin-resolved resistor network built from local conductivities,
interface conductances and spin-flip rates. Other side: closed formulas with
effective contact polarization P_i, spin-sink conductance g_i and response K.
All internal quantities are in SI units, except the Fermi energy in eV.
"""
import numpy as np
from scipy.constants import k as k_B, e as q_e
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import splu

nm = 1e-9
# Rough typical regime: copper channel, permalloy contacts, room temperature
rho_N, lam_N = 2.5e-8, 400 * nm
channel_width, channel_thick = 200 * nm, 100 * nm
distance = 400 * nm
rho_F, lam_F, beta, thick_F = 2.5e-7, 5 * nm, 0.4, 30 * nm
contact_width = (100 * nm, 140 * nm)
interface_RA = (1e-15, 2e-15)          # ohm m^2, inverse total conductance
interface_p = (0.6, 0.3)
current, temperature, fermi_eV = 1e-4, 300.0, 7.0
area_N = channel_width * channel_thick
contact_area = [w * channel_width for w in contact_width]

dx, dz = 20 * nm, 0.25 * nm
steps_between = round(distance / dx)
steps_arm = round(8 * lam_N / dx)
layers_F = round(thick_F / dz)


class Device:
    """Resistor network; wide=True spreads each contact over its real width."""

    def __init__(self, m1, m2, wide=False, arms=True):
        self.edges, self.count = [], 0
        self.terminal = {}
        first = steps_arm if arms else 0
        n_channel = steps_between + 1 + 2 * first
        self.channel = [self.new_pair() for _ in range(n_channel)]
        g_link = area_N / (rho_N * dx)
        for k in range(n_channel):
            at_cut_end = (not arms) and k in (0, n_channel - 1)
            flip = g_link / 4 * (dx / lam_N) ** 2
            self.link(*self.channel[k], flip * (0.5 if at_cut_end else 1.0))
            if k > 0:
                for s in (0, 1):
                    self.link(self.channel[k - 1][s], self.channel[k][s],
                              g_link / 2)
        if arms:
            for name, k in (("left", 0), ("right", n_channel - 1)):
                self.terminal[name] = self.new_node()
                for s in (0, 1):
                    self.link(self.terminal[name], self.channel[k][s],
                              g_link / 2)
        self.centre = (first, first + steps_between)
        for c, m in enumerate((m1, m2)):
            self.add_contact(c, m, wide)
        self.factorize()

    def new_node(self):
        self.count += 1
        return self.count - 1

    def new_pair(self):
        return (self.new_node(), self.new_node())

    def link(self, i, j, g):
        self.edges.append((i, j, g))

    def add_contact(self, c, m, wide):
        top = self.new_node()
        self.terminal["F%d" % (c + 1)] = top
        n_col = round(contact_width[c] / dx) if wide else 1
        start = self.centre[c] - n_col // 2
        col_area = contact_area[c] / n_col
        share = ((1 + m * beta) / 2, (1 - m * beta) / 2)
        p = m * interface_p[c]
        share_int = ((1 + p) / 2, (1 - p) / 2)
        g_axial = col_area / (rho_F * dz)
        g_side = channel_width * dz / (rho_F * dx)
        flip = g_axial * share[0] * share[1] * (dz / lam_F) ** 2
        previous = None
        for col in range(n_col):
            column = [self.new_pair() for _ in range(layers_F)]
            for s in (0, 1):
                self.link(self.channel[start + col][s], column[0][s],
                          share_int[s] * col_area / interface_RA[c])
                self.link(column[-1][s], top, share[s] * g_axial)
            for z in range(layers_F):
                weight = 0.5 if z == 0 else 1.0
                self.link(*column[z], weight * flip)
                for s in (0, 1):
                    if z > 0:
                        self.link(column[z - 1][s], column[z][s],
                                  share[s] * g_axial)
                    if previous is not None:
                        self.link(previous[z][s], column[z][s],
                                  weight * share[s] * g_side)
            previous = column

    def factorize(self):
        i, j, g = (np.array(v) for v in zip(*self.edges))
        i, j = i.astype(int), j.astype(int)
        ref = self.terminal["F2"]       # potential reference
        rows = np.concatenate([i, j, i, j, [ref]])
        cols = np.concatenate([i, j, j, i, [ref]])
        vals = np.concatenate([g, g, -g, -g, [1.0]])
        shape = (self.count, self.count)
        self.lu = splu(coo_matrix((vals, (rows, cols)), shape=shape).tocsc())

    def drive(self, source, drain):
        """Potentials for unit current from source terminal to drain."""
        rhs = np.zeros(self.count)
        rhs[self.terminal[source]] += 1.0
        rhs[self.terminal[drain]] -= 1.0
        return self.lu.solve(rhs)

    def resistance(self, source, drain, plus, minus):
        v = self.drive(source, drain)
        return v[self.terminal[plus]] - v[self.terminal[minus]]

    def accumulation(self, source, drain, c):
        v = self.drive(source, drain)
        up, down = self.channel[self.centre[c]]
        return (v[up] - v[down]) / 2


def close(a, b, rel):
    return abs(a - b) <= rel * abs(b)


# ---- closed formulas ----
R_N = rho_N * lam_N / area_N
P, g, R_c = [], [], []
for c in (0, 1):
    r_int = interface_RA[c] / contact_area[c] / (1 - interface_p[c] ** 2)
    r_fer = rho_F * lam_F / contact_area[c] / (1 - beta ** 2)
    P.append((interface_p[c] * r_int + beta * r_fer) / (r_int + r_fer))
    g.append(1 / (r_int + r_fer))
    R_c.append(rho_F * thick_F / contact_area[c] + beta ** 2 * r_fer
               + r_int - P[c] ** 2 * (r_int + r_fer))
ell = distance / lam_N
K0 = R_N / 2 * np.array([[1, np.exp(-ell)], [np.exp(-ell), 1]])
K = np.linalg.inv(np.linalg.inv(K0) + np.diag(g))
Y_cut = np.array([[1 / np.tanh(ell), -1 / np.sinh(ell)],
                  [-1 / np.sinh(ell), 1 / np.tanh(ell)]]) / R_N
K_cut = np.linalg.inv(Y_cut + np.diag(g))
R_channel = rho_N * distance / area_N


def local_formula(m):
    return (R_channel + sum(R_c) + P[0] ** 2 * K[0, 0]
            + P[1] ** 2 * K[1, 1] - 2 * m * P[0] * P[1] * K[0, 1])


# ---- narrow contacts: network against formulas ----
par, anti = Device(1, 1), Device(1, -1)
nl = [d.resistance("F1", "left", "F2", "right") for d in (par, anti)]
nl_swap = [d.resistance("F2", "right", "F1", "left") for d in (par, anti)]
loc = [d.resistance("F1", "F2", "F1", "F2") for d in (par, anti)]
d_nl, d_swap, d_loc = nl[0] - nl[1], nl_swap[0] - nl_swap[1], loc[1] - loc[0]
half = []
for pair in (("F1", "left"), ("right", "F2")):
    half.append(anti.resistance("F1", "F2", *pair)
                - par.resistance("F1", "F2", *pair))
middle = (anti.resistance("F1", "F2", "left", "right")
          - par.resistance("F1", "F2", "left", "right"))
s_at_2 = par.accumulation("F1", "left", 1)
s_at_1 = par.accumulation("F2", "right", 0)

# Grid error is of order (step/decay length)^2/8, below 1e-3 here
assert close(nl[0], P[0] * P[1] * K[0, 1], 2e-3)
assert close(nl[1], -P[0] * P[1] * K[0, 1], 2e-3)
assert close(s_at_2, K[0, 1] * P[0], 2e-3)
assert close(s_at_1, K[0, 1] * P[1], 2e-3)
assert close(loc[0], local_formula(1), 2e-3)
assert close(loc[1], local_formula(-1), 2e-3)
assert close(d_loc, 4 * P[0] * P[1] * K[0, 1], 2e-3)
# Same network on both sides: only round-off remains
assert close(d_swap, d_nl, 1e-6)
assert close(d_loc, 2 * d_nl, 1e-6)
assert close(half[0], d_nl, 1e-6) and close(half[1], d_nl, 1e-6)
assert abs(middle) < 1e-6 * d_nl

# ---- arms removed for the local measurement ----
cut = [Device(1, m, arms=False).resistance("F1", "F2", "F1", "F2")
       for m in (1, -1)]
d_cut = cut[1] - cut[0]
assert close(d_cut, 4 * P[0] * P[1] * K_cut[0, 1], 2e-3)
assert d_cut > 2.01 * d_nl

# ---- contacts of real width: estimate of the neglected shunting ----
# Thin-channel model: potentials do not vary over the channel thickness, and
# each contact top is an equipotential. With the 100 nm thickness resolved, the
# nonlocal change is about 4.2 mOhm and the ratio stays near 2.10.
# Within the thin-channel model, the 20 nm grid puts the shunting term about 4%
# low and the local and nonlocal changes about 0.5% low.
wide = [Device(1, m, wide=True) for m in (1, -1)]
pairs = (("F1", "left"), ("left", "right"), ("right", "F2"))
M = [np.array([[d.resistance(*drive, *probe) for drive in pairs]
               for probe in pairs]) for d in wide]
dM = M[1] - M[0]
w_nl = (wide[0].resistance("F1", "left", "F2", "right")
        - wide[1].resistance("F1", "left", "F2", "right"))
w_loc = (wide[1].resistance("F1", "F2", "F1", "F2")
         - wide[0].resistance("F1", "F2", "F1", "F2"))
shunt = dM[1, :].sum() + dM[:, 1].sum() - dM[1, 1]
assert abs(dM[0, 0]) + abs(dM[2, 2]) < 1e-6 * w_nl
assert close(w_loc, 2 * w_nl + shunt, 1e-6)
assert abs(shunt) > 1e-5 * w_nl

# ---- other neglected effects ----
field = rho_N * current / area_N
drift = field * lam_N / fermi_eV
lorenz = np.pi ** 2 / 3 * (k_B / q_e) ** 2
bias = current * loc[1]
heating = np.sqrt(temperature ** 2 + bias ** 2 / (4 * lorenz)) - temperature


def show(label, value, unit="", digits=5):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("channel resistivity", rho_N * 1e8, "uOhm cm")
show("channel spin diffusion length", lam_N / nm, "nm")
show("channel width", channel_width / nm, "nm")
show("channel thickness", channel_thick / nm, "nm")
show("contact centre distance L", distance / nm, "nm")
show("ferromagnet resistivity", rho_F * 1e8, "uOhm cm")
show("ferromagnet spin diffusion length", lam_F / nm, "nm")
show("ferromagnet bulk polarization beta", beta)
show("ferromagnet thickness", thick_F / nm, "nm")
for c in (0, 1):
    tag = "F%d " % (c + 1)
    show(tag + "width", contact_width[c] / nm, "nm")
    show(tag + "interface resistance-area", interface_RA[c] * 1e4, "Ohm cm2")
    show(tag + "interface polarization p", interface_p[c])
    show(tag + "effective polarization P", P[c])
    show(tag + "spin-sink conductance g", g[c], "S")
show("channel spin resistance R_N", R_N * 1e3, "mOhm")
show("K11", K[0, 0] * 1e3, "mOhm")
show("K22", K[1, 1] * 1e3, "mOhm")
show("K12", K[0, 1] * 1e3, "mOhm")
show("drive current", current * 1e3, "mA")
show("s at F2, injected by F1 (network)", s_at_2 * current * 1e6, "uV")
show("s at F1, injected by F2 (network)", s_at_1 * current * 1e6, "uV")
show("nonlocal R, P (network)", nl[0] * 1e3, "mOhm")
show("nonlocal R, AP (network)", nl[1] * 1e3, "mOhm")
show("nonlocal change, P-AP (network)", d_nl * 1e3, "mOhm")
show("nonlocal change (formula)", 2 * P[0] * P[1] * K[0, 1] * 1e3, "mOhm")
show("exchanged nonlocal change (network)", d_swap * 1e3, "mOhm")
show("local R, P (network)", loc[0] * 1e3, "mOhm", 7)
show("local R, AP (network)", loc[1] * 1e3, "mOhm", 7)
show("local change, AP-P (network)", d_loc * 1e3, "mOhm")
show("local change (formula)", 4 * P[0] * P[1] * K[0, 1] * 1e3, "mOhm")
show("part of local change at F1", half[0] * 1e3, "mOhm")
show("part of local change at F2", half[1] * 1e3, "mOhm")
show("local/nonlocal ratio, narrow contacts", d_loc / d_nl, "", 7)
show("local voltage change", d_loc * current * 1e6, "uV")
show("local change with arms cut off", d_cut * 1e3, "mOhm")
show("ratio to original nonlocal change, arms cut", d_cut / d_nl)
show("wide contacts: nonlocal change", w_nl * 1e3, "mOhm")
show("wide contacts: local change", w_loc * 1e3, "mOhm")
show("wide contacts: shunting term", shunt * 1e3, "mOhm")
show("wide contacts: local/nonlocal ratio", w_loc / w_nl)
show("rough channel Fermi energy", fermi_eV, "eV")
show("spin-drift estimate e E lambda/E_F", drift, "", 2)
show("base temperature", temperature, "K")
show("Joule heating estimate, local drive, no substrate cooling", heating * 1e3, "mK", 2)
print("verified")
```

Running it gives:

```
channel resistivity: 2.5 uOhm cm
channel spin diffusion length: 400 nm
channel width: 200 nm
channel thickness: 100 nm
contact centre distance L: 400 nm
ferromagnet resistivity: 25 uOhm cm
ferromagnet spin diffusion length: 5 nm
ferromagnet bulk polarization beta: 0.4
ferromagnet thickness: 30 nm
F1 width: 100 nm
F1 interface resistance-area: 1e-11 Ohm cm2
F1 interface polarization p: 0.6
F1 effective polarization P: 0.50244
F1 spin-sink conductance g: 6.5561 S
F2 width: 140 nm
F2 interface resistance-area: 2e-11 Ohm cm2
F2 interface polarization p: 0.3
F2 effective polarization P: 0.34037
F2 spin-sink conductance g: 7.5965 S
channel spin resistance R_N: 500 mOhm
K11: 91.364 mOhm
K22: 83.587 mOhm
K12: 12.721 mOhm
drive current: 0.1 mA
s at F2, injected by F1 (network): 0.63919 uV
s at F1, injected by F2 (network): 0.43299 uV
nonlocal R, P (network): 2.1756 mOhm
nonlocal R, AP (network): -2.1756 mOhm
nonlocal change, P-AP (network): 4.3512 mOhm
nonlocal change (formula): 4.3511 mOhm
exchanged nonlocal change (network): 4.3512 mOhm
local R, P (network): 1294.518 mOhm
local R, AP (network): 1303.22 mOhm
local change, AP-P (network): 8.7024 mOhm
local change (formula): 8.7022 mOhm
part of local change at F1: 4.3512 mOhm
part of local change at F2: 4.3512 mOhm
local/nonlocal ratio, narrow contacts: 2
local voltage change: 0.87024 uV
local change with arms cut off: 12.798 mOhm
ratio to original nonlocal change, arms cut: 2.9413
wide contacts: nonlocal change: 4.8742 mOhm
wide contacts: local change: 10.283 mOhm
wide contacts: shunting term: 0.53442 mOhm
wide contacts: local/nonlocal ratio: 2.1096
rough channel Fermi energy: 7 eV
spin-drift estimate e E lambda/E_F: 7.1e-06
base temperature: 300 K
Joule heating estimate, local drive, no substrate cooling: 0.29 mK
verified
```
